# Charge-Pumping Current of a Single Interface Trap at 1 MHz: a numerical check

```python
# Result under test: one interface trap cycled once per gate period carries
# the mean charge-pumping current I = q*f, about 160 fA at 1 MHz, which an
# instrument with 10 fA rms noise per reading resolves.
# q: elementary charge, f: gate frequency, P: electrons pumped per period,
# a, b: capture rate times plateau time for electrons and for holes.
# Lengths are in cm, densities in cm^-3, energies in eV unless names say so.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm

q = sc.e
f = 1.0e6
period = 1 / f
noise = 10e-15
temperature = 300.0
kT = sc.k * temperature / q
gap = 1.12
Nc, Nv = 2.9e19, 2.7e19          # rough band densities of states of silicon
v_th = 2.0e7                     # rough thermal speed, cm/s
sigma = 1.0e-16                  # rough capture cross section, cm^2
length = width = 1.0e-5
area = length * width
t_ox = 4.0e-7
layer = 3.0e-7                   # rough thickness of the carrier layers
V_low, V_high, V_FB, V_T = -2.0, 1.2, -1.0, 0.25
swing = V_high - V_low
t_edge = 50e-9
plateau = period / 2 - t_edge
trap_density = 1.0e10            # per cm^2 and eV, rough
mobility = 200.0                 # cm^2/Vs, rough
attempt = 1.0e13                 # tunnelling attempts per second, rough
barrier, mass_ratio = 3.15, 0.4  # Si/SiO2 electron barrier and oxide mass
pad_cap = 100e-15
tau_filter, t_average = 0.1, 1.0


def pumped_fraction(a, b):
    return (1-np.exp(-a)) * (1-np.exp(-b)) / (1-np.exp(-(a+b)))


def solve_cycle(phases):
    """Periodic rate equation; phases hold (cn, cp, en, ep, duration).
    State: occupancy, net electrons taken from conduction band, one."""
    total = np.eye(3)
    for cn, cp, en, ep, duration in phases:
        generator = np.array([[-(cn+cp+en+ep), 0, cn+ep],
                              [-(cn+en), 0, cn],
                              [0, 0, 0]])
        total = expm(generator * duration) @ total
    occupancy = total[0, 2] / (1 - total[0, 0])
    return total[1, 0] * occupancy + total[1, 2]


# Main estimate
current = q * f
ratio = current / noise
f_equal = noise / q

# Random trap events against the closed formula for incomplete capture
rng = np.random.default_rng(7)
for a, b in [(1.0, 1.0), (0.4, 2.0)]:
    cycles = 200000
    waits_n = rng.exponential(1 / a, cycles)
    waits_p = rng.exponential(1 / b, cycles)
    filled, count = False, 0
    for wait_n, wait_p in zip(waits_n, waits_p):
        if not filled and wait_n < 1:
            filled = True
        if filled and wait_p < 1:
            filled = False
            count += 1
    assert abs(count / cycles - pumped_fraction(a, b)) < 0.006
    rate_result = solve_cycle([(a, 0, 0, 0, 1.0), (0, b, 0, 0, 1.0)])
    assert abs(rate_result - pumped_fraction(a, b)) < 1e-10
slow_current = current * pumped_fraction(1.0, 1.0)
a_limit = 2 * np.arctanh(noise / current)
assert abs(current * pumped_fraction(a_limit, a_limit) / noise - 1) < 1e-9

# Capture rates on the two plateaus. The surface potential is held fixed
# beyond threshold and flat band, which makes both sheet densities, and the
# number of channel electrons, roughly 20 percent too high.
C_ox = 3.9 * sc.epsilon_0 / 100 / t_ox
n_sheet = C_ox * (V_high - V_T) / q
p_sheet = C_ox * (V_FB - V_low) / q
cn = sigma * v_th * n_sheet / layer
cp = sigma * v_th * p_sheet / layer

# Time between threshold and flat band, checked on a sampled gate edge
t_em = t_edge * (V_T - V_FB) / swing
samples = np.linspace(0, t_edge, 200001)
gate = V_high - swing * samples / t_edge
between = np.mean((gate < V_T) & (gate > V_FB)) * t_edge
assert abs(between / t_em - 1) < 1e-3


def emission_rates(depth):
    """Depth is the trap energy below the conduction band edge."""
    return (sigma * v_th * Nc * np.exp(-depth / kT),
            sigma * v_th * Nv * np.exp(-(gap - depth) / kT))


def full_cycle(depth):
    en, ep = emission_rates(depth)
    return solve_cycle([(cn, 0, en, ep, plateau), (0, 0, en, ep, t_em),
                        (0, cp, en, ep, plateau), (0, 0, en, ep, t_em)])


en_mid, ep_mid = emission_rates(gap / 2)
P_mid = full_cycle(gap / 2)
assert abs(P_mid * q * f / current - 1) < 1e-4
for depth in (0.18, 0.22, 0.30, 0.90, 0.94):
    en, ep = emission_rates(depth)
    formula = np.exp(-en * t_em) + np.exp(-ep * t_em) - 1
    assert abs(full_cycle(depth) - formula) < 0.01
A_n = sigma * v_th * Nc * t_em
A_p = sigma * v_th * Nv * t_em
window = gap - kT * (np.log(A_n) + np.log(A_p) + 2 * np.euler_gamma)
depths = np.linspace(0, gap, 225)
yields = np.array([full_cycle(depth) for depth in depths])
window_numeric = np.sum((yields[1:] + yields[:-1]) / 2 * np.diff(depths))
assert abs(window_numeric - window) < 0.002
mean_traps = trap_density * window * area

# Midgap emission at 400 K: speed times state density grows as T squared
hot = 400.0
en_hot = (sigma * v_th * Nc * (hot / temperature)**2
          * np.exp(-gap / 2 * q / (sc.k * hot)))
loss_hot = 1 - np.exp(-en_hot * t_em)
assert loss_hot < 1e-3


# Gate tunnelling during accumulation, a rough estimate: the current can be
# too low by a factor of ten to a hundred. The whole voltage beyond flat band
# is put across the oxide, neglecting the small part that drops in silicon.
def tunnel_exponent(thickness_cm, V_ox):
    field = V_ox / (thickness_cm / 100)
    root = np.sqrt(2 * mass_ratio * sc.m_e * q) / sc.hbar
    return 4 * root / (3 * field) * (barrier**1.5 - (barrier-V_ox)**1.5)


def gate_leakage(thickness_cm):
    V_ox = V_FB - V_low
    charge = 3.9 * sc.epsilon_0 / 100 / thickness_cm * V_ox * area
    duty = plateau / period
    return charge * attempt * duty * np.exp(-tunnel_exponent(thickness_cm,
                                                              V_ox))


def decay_constant(x_nm):
    height = barrier - (V_FB - V_low) * x_nm / (t_ox * 1e7)
    return np.sqrt(2 * mass_ratio * sc.m_e * q * height) / sc.hbar * 1e-9


integral = 2 * quad(decay_constant, 0, t_ox * 1e7)[0]
assert abs(integral / tunnel_exponent(t_ox, V_FB - V_low) - 1) < 1e-8
leak_4 = gate_leakage(t_ox)
leak_2 = gate_leakage(2.0e-7)
assert leak_4 < 0.01 * noise and leak_2 > current

# Decay time of channel electrons by diffusion alone: slowest mode with
# absorbing ends. Emptying the channel takes several such times, and drift
# speeds up the start, while the channel is still full.
diffusion = mobility * kT
t_drain = length**2 / (np.pi**2 * diffusion)
points = 150
step = length / (points + 1)
operator = (2*np.eye(points) - np.eye(points, k=1)
            - np.eye(points, k=-1)) * diffusion / step**2
slowest = 1 / np.linalg.eigvalsh(operator)[0]
assert abs(slowest / t_drain - 1) < 1e-3
assert t_drain < 1e-3 * t_em

# Displacement charge, first with a plain average, then with an RC filter
# ahead of the same average. The filter alone would leave a larger ripple.
pad_plain = pad_cap * swing / t_average
pad_filtered = pad_plain * np.tanh(period / (4 * tau_filter))
steps, tau_test, level = 200, 20.0, 0.5
trace = []
for cycle in range(250):
    trace = []
    for k in range(steps):
        drive = 1.0 if k < steps // 2 else 0.0
        level += (drive - level) / (steps * tau_test)
        trace.append(level)
ripple = max(trace) - min(trace)
assert abs(ripple / np.tanh(1 / (4 * tau_test)) - 1) < 0.01

# Two frequencies remove a constant leakage
f_second = 0.5e6
difference = q * (f - f_second)
difference_noise = np.sqrt(2) * noise
leak_test = 300e-15
reading_1 = q*f + leak_test + noise * rng.standard_normal(100000)
reading_2 = q*f_second + leak_test + noise * rng.standard_normal(100000)
simulated = reading_1 - reading_2
assert abs(np.mean(simulated) / difference - 1) < 0.01
assert abs(np.std(simulated) / difference_noise - 1) < 0.02
assert ratio > 10 and difference / difference_noise > 5

print(f"elementary charge: {q:.4e} C")
print(f"gate frequency: {f/1e6:.1f} MHz")
print(f"one-trap current q f: {current*1e15:.1f} fA")
print(f"instrument noise per reading: {noise*1e15:.0f} fA")
print(f"signal/noise, one reading: {ratio:.1f}")
print(f"frequency for signal = noise: {f_equal/1e3:.1f} kHz")
print(f"frequency for signal = 3 noise: {3*f_equal/1e3:.0f} kHz")
print(f"temperature: {temperature:.0f} K, kT: {kT*1e3:.2f} meV")
print(f"gate length and width: {length*1e7:.0f} nm")
print(f"oxide thickness: {t_ox*1e7:.0f} nm")
print(f"gate low, high: {V_low:.1f}, {V_high:.1f} V")
print(f"flat band, threshold: {V_FB:.2f}, {V_T:.2f} V")
print(f"edge time: {t_edge*1e9:.0f} ns")
print(f"plateau time: {plateau*1e9:.0f} ns")
print(f"oxide capacitance: {C_ox*1e6:.3f} uF/cm2")
print(f"electron sheet density: {n_sheet:.2e} cm^-2")
print(f"hole sheet density: {p_sheet:.2e} cm^-2")
print(f"carrier layer thickness: {layer*1e7:.0f} nm")
print(f"cross section: {sigma:.0e} cm2")
print(f"thermal speed: {v_th:.0e} cm/s")
print(f"electron capture time: {1e12/cn:.0f} ps")
print(f"hole capture time: {1e12/cp:.0f} ps")
print(f"current for a = b = 1: {slow_current*1e15:.1f} fA")
print(f"a = b giving 10 fA: {a_limit:.3f}")
print(f"capture time/plateau at 10 fA: {1/a_limit:.1f}")
print(f"emission time window: {t_em*1e9:.1f} ns")
print(f"band gap: {gap:.2f} eV")
print(f"Nc, Nv: {Nc:.1e}, {Nv:.1e} cm^-3")
print(f"midgap electron emission rate: {en_mid:.1f} 1/s")
print(f"midgap hole emission rate: {ep_mid:.1f} 1/s")
print(f"midgap electron loss, 300 K: {en_mid*t_em:.1e}")
print(f"midgap electron loss, 400 K: {loss_hot:.1e}")
print(f"A_n, A_p: {A_n:.0f}, {A_p:.0f}")
print(f"active energy window, formula: {window:.3f} eV")
print(f"active window, rate equation: {window_numeric:.3f} eV")
print(f"trap density: {trap_density:.0e} cm^-2 eV^-1")
print(f"mean number of active traps: {mean_traps:.2f}")
print(f"oxide barrier: {barrier:.2f} eV, mass: {mass_ratio:.1f} m_e")
print(f"oxide voltage, accumulation: {V_FB-V_low:.1f} V")
print(f"oxide field at 4 nm: {(V_FB-V_low)/t_ox/1e6:.1f} MV/cm")
print(f"attempt rate: {attempt:.0e} 1/s")
print(f"WKB exponent, 4 nm: {tunnel_exponent(t_ox, 1.0):.1f}")
print(f"WKB exponent, 2 nm: {tunnel_exponent(2e-7, 1.0):.1f}")
print(f"gate leakage, 4 nm: {leak_4*1e15:.0e} fA")
print(f"gate leakage, 2 nm: {leak_2*1e15:.0e} fA")
print(f"channel mobility: {mobility:.0f} cm2/Vs")
print(f"channel electrons: {n_sheet*area:.0f}")
print(f"channel diffusion decay time: {t_drain*1e12:.1f} ps")
print(f"pad capacitance: {pad_cap*1e15:.0f} fF")
print(f"averaging time: {t_average:.1f} s")
print(f"filter time constant: {tau_filter:.1f} s")
print(f"pad residue bound, no filter: {pad_plain*1e15:.0f} fA")
print(f"pad residue bound, filter: {pad_filtered*1e15:.1e} fA")
print(f"second frequency: {f_second/1e6:.1f} MHz")
print(f"two-frequency signal: {difference*1e15:.1f} fA")
print(f"two-frequency noise: {difference_noise*1e15:.1f} fA")
print(f"two-frequency ratio: {difference/difference_noise:.1f}")
print("tests ok")
```

Printed output:

```
elementary charge: 1.6022e-19 C
gate frequency: 1.0 MHz
one-trap current q f: 160.2 fA
instrument noise per reading: 10 fA
signal/noise, one reading: 16.0
frequency for signal = noise: 62.4 kHz
frequency for signal = 3 noise: 187 kHz
temperature: 300 K, kT: 25.85 meV
gate length and width: 100 nm
oxide thickness: 4 nm
gate low, high: -2.0, 1.2 V
flat band, threshold: -1.00, 0.25 V
edge time: 50 ns
plateau time: 450 ns
oxide capacitance: 0.863 uF/cm2
electron sheet density: 5.12e+12 cm^-2
hole sheet density: 5.39e+12 cm^-2
carrier layer thickness: 3 nm
cross section: 1e-16 cm2
thermal speed: 2e+07 cm/s
electron capture time: 29 ps
hole capture time: 28 ps
current for a = b = 1: 74.0 fA
a = b giving 10 fA: 0.125
capture time/plateau at 10 fA: 8.0
emission time window: 19.5 ns
band gap: 1.12 eV
Nc, Nv: 2.9e+19, 2.7e+19 cm^-3
midgap electron emission rate: 22.7 1/s
midgap hole emission rate: 21.1 1/s
midgap electron loss, 300 K: 4.4e-07
midgap electron loss, 400 K: 1.8e-04
A_n, A_p: 1133, 1055
active energy window, formula: 0.728 eV
active window, rate equation: 0.728 eV
trap density: 1e+10 cm^-2 eV^-1
mean number of active traps: 0.73
oxide barrier: 3.15 eV, mass: 0.4 m_e
oxide voltage, accumulation: 1.0 V
oxide field at 4 nm: 2.5 MV/cm
attempt rate: 1e+13 1/s
WKB exponent, 4 nm: 42.1
WKB exponent, 2 nm: 21.1
gate leakage, 4 nm: 2e-07 fA
gate leakage, 2 nm: 6e+02 fA
channel mobility: 200 cm2/Vs
channel electrons: 512
channel diffusion decay time: 2.0 ps
pad capacitance: 100 fF
averaging time: 1.0 s
filter time constant: 0.1 s
pad residue bound, no filter: 320 fA
pad residue bound, filter: 8.0e-04 fA
second frequency: 0.5 MHz
two-frequency signal: 80.1 fA
two-frequency noise: 14.1 fA
two-frequency ratio: 5.7
tests ok
```
